\section*{Which surface roughness does a laser detector at 60 degrees see?}

\section{Problem}

A GaAs layer is being grown, and a laser beam of wavelength $\lambda=488$ nm falls on its surface along the normal. A perfectly flat surface would send the reflected light straight back. A slightly rough one also scatters light sideways, and a small detector collects what leaves at $\theta=60^\circ$ from the normal. Roughness can be regarded as a sum of ripples of many lateral periods. To first order in the height of the roughness, which period does the detector select?

The surface is $z=h(x,y)$, with the solid below it and vacuum above. The detector lies in the $xz$ plane on the side of positive $x$, and $\theta$ is measured in the vacuum. The fields vary as $e^{-i\omega t}$, and $k=2\pi/\lambda$. The heights are small compared with the wavelength, and the lit spot is many periods wide.

\section{A tempting solution}

The light arrives with wavevector $\mathbf k_{\rm i}=k(0,0,-1)$ and leaves with $\mathbf k_{\rm s}=k(\sin\theta,0,\cos\theta)$. The roughness must supply the difference,
\begin{equation}
\mathbf k_{\rm s}-\mathbf k_{\rm i}=k(\sin\theta,\,0,\,1+\cos\theta).
\end{equation}
Its length follows from
\begin{align}
|\mathbf k_{\rm s}-\mathbf k_{\rm i}|^2
&=k^2\left[\sin^2\theta+1+2\cos\theta+\cos^2\theta\right]\nonumber\\
&=2k^2(1+\cos\theta)=3k^2
\end{align}
for $\cos\theta=1/2$. A structure of period $\Lambda$ supplies a wavevector of length $2\pi/\Lambda$. Hence $2\pi/\Lambda=\sqrt3\,k$, and
\begin{equation}
\Lambda=\frac{\lambda}{\sqrt3}=\frac{488\ \text{nm}}{1.732}\approx 282\ \text{nm}.
\end{equation}

\section{Where it fails}

The change of wavevector is correct. The fault is the demand that the ripple supply all of it. That demand suits a structure that is periodic throughout a large volume, where waves from different depths must also add in phase. A ripple on a surface is periodic along the surface, but in the $z$ direction it occupies a layer much thinner than the wavelength. Contributions from such a layer have nearly the same phase whatever the vertical change of wavevector, so no condition is placed on the vertical component. Only the lateral component, $k\sin\theta$, has to match the ripple.

The value of 282 nm can also be refuted directly. A ripple of that period, lit at normal incidence, would give the light a lateral wavevector $q=\sqrt3\,k$. The wave equation in vacuum requires $q^2+k_z^2=k^2$, so that
\begin{equation}
k_z=\sqrt{k^2-3k^2}=i\sqrt2\,k .
\end{equation}
The field then falls as $e^{-\sqrt2\,kz}$ above the surface. With $k=0.012875$ rad/nm, its decay length is $1/(\sqrt2\,k)\approx55$ nm. It carries no first-order light to a distant detector.

\section{The right solution}

\subsection{Adding the contributions along the surface}

To first order, a narrow strip of extra height $h(x)$ scatters in proportion to $h(x)$. The flat surface beneath looks the same from every $x$, and at normal incidence all strips are lit in phase. The strips therefore send out identical waves, apart from the factor $h(x)$, the local strength of the beam and the distance to the detector. This holds for either polarization and for any refractive index, since these affect every strip in the same way.

Let the detector be a distance $R$ from the centre of the spot. Its distance from a strip at $x$ is
\begin{align}
r&=\sqrt{(R\sin\theta-x)^2+(R\cos\theta)^2}\nonumber\\
&=\sqrt{R^2-2Rx\sin\theta+x^2}\approx R-x\sin\theta .
\end{align}
The first neglected term is $x^2\cos^2\theta/(2R)$. It may be dropped if its product with $k$ is much less than one, or if a lens collects parallel rays onto a detector in its focal plane. The phase factor $e^{ikr}$ then becomes $e^{ikR}e^{-ikx\sin\theta}$, and the scattered amplitude is proportional to
\begin{equation}
S=\int h(x)\,g(x)\,e^{-iqx}\,dx,\qquad q=k\sin\theta,
\label{eq:sum}
\end{equation}
where $g(x)$ is the field profile of the beam. This is the Fourier component of the illuminated roughness at the lateral wavevector $q$.

If the height also depends on $y$, there is a further integral over $y$. The detector has no displacement along $y$, so that integral contains no first-order phase in $y$ and selects $q_y=0$. The detector thus selects a direction as well as a period: the height must vary along $x$, towards the detector.

\subsection{The selected period}

Take one ripple, $h=a\cos Kx$ with $K=2\pi/\Lambda$, and a Gaussian beam $g=e^{-x^2/w^2}$. Write the cosine as $\tfrac12(e^{iKx}+e^{-iKx})$ and use
\begin{equation}
\int_{-\infty}^{\infty}e^{-x^2/w^2}e^{ipx}\,dx=\sqrt\pi\,w\,e^{-p^2w^2/4}.
\end{equation}
The two exponentials have $p=K-q$ and $p=-(K+q)$, so
\begin{equation}
S=\frac{\sqrt\pi\,wa}{2}\left[e^{-(K-q)^2w^2/4}+e^{-(K+q)^2w^2/4}\right].
\end{equation}
For a spot many periods wide, the second term is negligible at this detector; it belongs to the beam on the opposite side of the normal. The first term is largest at $K=q$, which means
\begin{equation}
\frac{2\pi}{\Lambda}=\frac{2\pi}{\lambda}\sin\theta
\quad\Longrightarrow\quad
\Lambda=\frac{\lambda}{\sin\theta}.
\label{eq:period}
\end{equation}
For the given numbers,
\begin{equation}
\Lambda=\frac{488\ \text{nm}}{0.86603}=563.5\ \text{nm}.
\end{equation}
The more precise value is 563.49 nm, or about 563 nm. The matching lateral wavevector is $q=0.011150$ rad/nm.

Equation~(\ref{eq:period}) was tested by adding the waves from the strips numerically, with their true distances to a remote detector. The ripple period was varied in steps of 0.1 nm for a beam of $w=20$ $\mu$m. The signal at $60^\circ$ peaked at a period of 563.5 nm.

Two limits show what the rule means. As $\theta\to90^\circ$, the period approaches $\lambda$, so at normal incidence shorter periods send no first-order light to a distant detector. As $\theta\to0$, the selected period grows without limit, and its light merges with the reflected beam.

\section{How strong is the signal?}

The period does not depend on the solid, but the signal does. Consider ripples that vary along $x$ and an electric field along $y$. Let $n$ be the complex refractive index of the nonmagnetic solid and $\varepsilon=n^2$. The field obeys
\begin{equation}
\nabla^2E+k^2\varepsilon(x,z)E=0 .
\end{equation}

For a flat surface, the field is $e^{-ikz}+re^{ikz}$ above and $te^{-inkz}$ below. Continuity of the field and of its slope at $z=0$ gives $1+r=t$ and $1-r=nt$. Adding these equations gives $t=2/(1+n)$.

The roughness replaces vacuum by solid where $h>0$ and solid by vacuum where $h<0$. In both cases the change of permittivity, integrated over $z$, is $(\varepsilon-1)h$ with the correct sign. To first order the field in this thin layer is $t$, its value at the flat surface. The scattered field $E_1$ therefore obeys
\begin{equation}
\nabla^2E_1+k^2\varepsilon_0(z)E_1=-(\varepsilon-1)k^2t\,h(x)\,\delta(z),
\end{equation}
where $\varepsilon_0(z)$ describes the flat surface.

Let $h_q$ be the coefficient of $e^{iqx}$ in $h$. The matching part of $E_1$ is $A_qe^{iqx+ik_zz}$ above and $A_qe^{iqx-ik_z'z}$ below, with
\begin{equation}
k_z=\sqrt{k^2-q^2},\qquad k_z'=\sqrt{n^2k^2-q^2}.
\end{equation}
These waves travel or decay away from the surface. Integrating the wave equation across $z=0$ gives the jump in slope,
\begin{equation}
ik_zA_q-(-ik_z')A_q=-(\varepsilon-1)k^2t\,h_q .
\end{equation}
Division by $i(k_z+k_z')$, with $-1/i=i$, yields
\begin{equation}
A_q=\frac{i(\varepsilon-1)k^2t\,h_q}{k_z+k_z'} .
\end{equation}
The signal is proportional to $|h_q|^2$, and the index alters only the factor in front.

For a ripple of amplitude $a$, $h_q=a/2$. Also $(\varepsilon-1)t=2(n-1)$, because $\varepsilon-1=(n-1)(n+1)$. With $q=k\sin\theta$ and $k_z=k\cos\theta$,
\begin{equation}
A_q=\frac{i(n-1)ka}{\cos\theta+\sqrt{n^2-\sin^2\theta}} .
\end{equation}
The power crossing unit area of the surface is proportional to $k_z|A_q|^2$ for the scattered beam and to $k$ for the incident beam of unit amplitude. The share of power sent to $60^\circ$ is therefore
\begin{equation}
\eta=|A_q|^2\cos\theta .
\label{eq:power}
\end{equation}

For hot GaAs take the rough value $n=4.6+0.9i$, and let $a=1$ nm. Then $|n-1|=3.71$, the modulus of the denominator is $5.10$, and $ka=0.012875$. Thus
\begin{equation}
\eta\approx\left(\frac{3.71\times0.012875}{5.10}\right)^2\times0.5
\approx4.4\times10^{-5}.
\end{equation}
This is the share for a single ripple covering the whole spot. Random roughness spreads its light over many directions, and a small detector receives only part of it.

\section{When first order is not enough}

A correction of second order in $h$ contains products of two Fourier components, whose lateral wavevectors add. A ripple of wavevector $q/2$ can therefore reach the same detector, because $q/2+q/2=q$. Its period is $2\Lambda=1127$ nm. Its amplitude at the detector varies as $a^2$ and its power as $a^4$, against $a^2$ for the power of the selected ripple.

The sizes below come from matching the full fields on the rippled boundary, without expanding in $h$, for the hot index and the electric field along $y$. The middle column gives the power from equation~(\ref{eq:power}) divided by the full result for the selected period. The last column compares separate ripples of equal amplitude.

\begin{center}
\begin{tabular}{ccc}
$a$ (nm) & formula/full & power, period $2\Lambda$/period $\Lambda$\\
1 & 1.0001 & $3.2\times10^{-5}$\\
5 & 1.0027 & $8.1\times10^{-4}$\\
20 & 1.043 & $1.3\times10^{-2}$
\end{tabular}
\end{center}

At 20 nm the formula is about 4\% above the full result. With the magnetic field along $y$ instead, the first-order power at 20 nm is about 10\% above the full result. At equal amplitude, the ripple of double period is still a weak source. It matters more if the long ripple is much higher. From the values at 1 nm and the $a^4$ law, a long ripple of amplitude $a_2$ gives the same power as a selected ripple of 1 nm when
\begin{equation}
3.2\times10^{-5}\left(\frac{a_2}{1\ \text{nm}}\right)^4=1,
\qquad a_2\approx13\ \text{nm}.
\end{equation}
Short ripples can do the same in pairs, when their wavevectors differ by $q$. With the field along $y$, ripples of periods $\Lambda/3=188$ nm and $\Lambda/4=141$ nm, each of amplitude 5 nm, together give about three quarters of the power of a selected ripple of 1 nm. A signal at $60^\circ$ is thus evidence of 563 nm roughness only if much higher roughness of other periods, long or short, can be excluded.

When both kinds are present, their amplitudes add before the power is taken. As a test, seven ripples of periods $4\Lambda/j$, with $j=1,\ldots,7$, were given amplitudes of 1 nm each and fixed unequal phases. Removing the selected one, $j=4$, left a fraction $1.5\times10^{-4}$ of the power at $60^\circ$. The remaining amplitude is the square root of this, about 1.2\% of the full amplitude. For this set, interference with it can change the power by up to about 2.4\%, depending on the phase of the selected ripple. Other phases among the remaining six ripples can leave up to about twelve times as much power, and the change can then reach about 8.5\%.

\section{The real growth chamber}

For a cool surface with $n=4.4+0.4i$, the power share for a 1 nm ripple is $4.2\times10^{-5}$. With these rough indices and the field along $y$, the hot surface scatters about 5\% more at fixed ripple amplitude, while the selected period is unchanged. The percentage depends strongly on the indices and on the polarization, and the hot index is only a rough value. A more absorbing hot surface with $n=4.8+1.5i$ would give 12\%, and the indices above with the magnetic field along $y$ give 9\%. Among the effects on the period sized below, a wafer tilt of one degree is the largest, followed by an error of one degree in the direction of the beam and then by one in the detection angle.

A detector has a finite opening. Differentiating equation~(\ref{eq:period}),
\begin{equation}
\frac{d\Lambda}{d\theta}=-\frac{\lambda\cos\theta}{\sin^2\theta}=-\Lambda\cot\theta .
\end{equation}
One degree is $0.01745$ rad, so the shift is $563.5\times0.5774\times0.01745\approx5.7$ nm. A detector accepting angles from $59^\circ$ to $61^\circ$ selects periods from 569.3 down to 558.0 nm.

If the beam is tilted by $\alpha$ so that it already has lateral wavevector $k\sin\alpha$ towards the detector, the roughness supplies only the remainder:
\begin{equation}
\frac{2\pi}{\Lambda}=k(\sin\theta-\sin\alpha),\qquad
\Lambda=\frac{\lambda}{\sin\theta-\sin\alpha}.
\end{equation}
With the detector held at $60^\circ$ from the surface normal, $\alpha=+1^\circ$ gives 575.1 nm and $\alpha=-1^\circ$ gives 552.4 nm. One degree of tilt thus moves the period by 11 to 12 nm, about twice the effect of one degree at the detector. If the wafer itself tilts while beam and detector stay fixed, both angles change together. A tilt of the normal by $1^\circ$ towards the detector gives $\theta=59^\circ$, $\alpha=+1^\circ$ and 581.1 nm, and the opposite tilt gives 547.0 nm, a shift of about 17 nm per degree.

The finite spot matters less. The signal is proportional to $|S|^2$, hence to $e^{-(K-q)^2w^2/2}$. It falls to one half at $|K-q|=\sqrt{2\ln2}/w$, so the full width in $K$ is $2\sqrt{2\ln2}/w$. Since $|d\Lambda|=(\Lambda^2/2\pi)|dK|$, a beam of $w=0.5$ mm gives
\begin{equation}
\Delta\Lambda=\frac{(563.5\ \text{nm})^2}{2\pi}\,
\frac{2.355}{5\times10^5\ \text{nm}}\approx0.24\ \text{nm}.
\end{equation}
This width assumes that the detector receives parallel rays, as in the focal plane of a lens.

In vapour deposition the beam may pass through hydrogen instead of vacuum. The gas divides the wavelength by its refractive index, which exceeds one by roughly $1.4\times10^{-4}$ at one atmosphere and $0\,^\circ$C. With 488 nm taken as the vacuum wavelength, the selected period falls by about 0.08 nm. For these settings, 563 nm is the period selected at the central angle, and the uncertainty about it is set by the alignment and opening of the optics: about 6 nm per degree at the detector, 11 to 12 nm per degree of beam tilt and about 17 nm per degree of wafer tilt.

\section*{Calculated quantities}
\begin{verbatim}
laser wavelength: 488.0 nm
detection angle from normal: 60.0 deg
sin(theta): 0.86603
light wavenumber k: 0.012875 rad/nm
selected lateral wavevector q: 0.011150 rad/nm
selected period, formula: 563.49 nm
selected period, wavelet sum: 563.5 nm
wavelet-sum beam radius w: 20.0 um
wavelet-sum full width at half maximum: 5.8 nm
energy balance of lossless test: 1.00000000
rough GaAs index, cool: 4.4 + 0.4 i
rough GaAs index, hot: 4.6 + 0.9 i
power share at 60 deg, 1 nm ripple, hot, formula: 4.382e-05
power share at 60 deg, 1 nm ripple, cool, formula: 4.161e-05
hot/cool signal ratio: 1.053
period accepted at 61 deg: 558.0 nm
period accepted at 59 deg: 569.3 nm
linear estimate of shift per degree: 5.68 nm
period for beam tilt +1 deg: 575.1 nm
period for beam tilt -1 deg: 552.4 nm
example beam radius w: 0.50 mm
period width (FWHM) from that spot: 0.24 nm
rough hydrogen index excess, 1 atm: 1.4e-04
period shift from hydrogen: -0.079 nm
double period, second-order source: 1127.0 nm
amplitude 1 nm: full power share, selected period: 4.381e-05
  first-order formula / full: 1.0001
  double-period / selected-period power: 3.221e-05
amplitude 5 nm: full power share, selected period: 1.093e-03
  first-order formula / full: 1.0027
  double-period / selected-period power: 8.059e-04
amplitude 20 nm: full power share, selected period: 1.680e-02
  first-order formula / full: 1.0434
  double-period / selected-period power: 1.307e-02
growth of power on doubling amplitude, first order: 4.000
growth of power on doubling amplitude, second order: 15.999
mixed roughness, 1 nm per component: power left without selected one: 1.463e-04
\end{verbatim}
